# A hydrogen atom and a distant proton: polarisation series and exchange splitting

Treat a proton 6 Å from a hydrogen atom as a weak external field, and perturbation theory in $1/R$ returns one interaction energy, $-3.861\times10^{-3}$ eV from its first three terms. The nonrelativistic Schrödinger equation with clamped protons has two levels there, at $-6.635\times10^{-3}$ eV and $-1.137\times10^{-3}$ eV. The series lies near their mean, and no number of further terms separates them. Estimating the gap from the tail of an undistorted 1s orbital gives $3.674\times10^{-3}$ eV, 33% below the exact gap. The long-range curves need a power series and a separate exponential term with the right prefactor.

## Model and statement

Atomic units are used in the algebra. Proton a is at the origin and proton b at $\mathbf R=R\hat z$; both are clamped, and relativity and retardation are left out:
$$H=H_0+V,\quad H_0=-\tfrac12\nabla^2-\frac1r,\quad V=\frac1R-\frac1{|\mathbf r-\mathbf R|}.$$
$W_g$ and $W_u$ are the lowest levels even and odd under reflection in the midplane $M$ ($z=R/2$), measured from $-\tfrac12$. As $R\to\infty$,
$$W_{g},\,W_u=-\frac{9}{4R^4}-\frac{15}{2R^6}-\frac{213}{4R^7}+O(R^{-8}),\tag{A}$$
$$\Delta E=W_u-W_g=\frac4e\,R\,e^{-R}\Big[1+\frac1{2R}+O(R^{-2})\Big].\tag{B}$$
(A) is an asymptotic statement, and (B) is the full gap: each level lies $\Delta E/2$ from the mean. Since $R^ne^{-R}\to0$ for every $n$, all coefficients of $\Delta E$ in powers of $1/R$ vanish, which is why one series can describe both levels.

## Tools used by both derivations

**Multipoles.** For $r<R$ the Legendre generating function gives $1/|\mathbf r-\mathbf R|=\sum_l r^lP_l(\cos\theta)/R^{l+1}$. Its $l=0$ term cancels $1/R$, so $V=\sum_{l\ge1}v_l/R^{l+1}$ with $v_l=-r^lP_l$.

**The operator $L$.** With $\psi_0=e^{-r}/\sqrt\pi$, the product rule gives $\nabla^2(f\psi_0)=\psi_0\nabla^2f+2\nabla f\cdot\nabla\psi_0+f\nabla^2\psi_0$. Since $\nabla\psi_0=-\hat r\psi_0$ and $(H_0+\tfrac12)\psi_0=0$,
$$(H_0+\tfrac12)f\psi_0=\psi_0Lf,\qquad L=-\tfrac12\nabla^2+\partial_r .$$
From $\nabla^2r^kP_l=[k(k+1)-l(l+1)]r^{k-2}P_l$,
$$L\,r^kP_l=\big[k\,r^{k-1}-\tfrac12(k-l)(k+l+1)\,r^{k-2}\big]P_l.\tag1$$
Setting $k=l$ gives $l\,r^{l-1}$, and $k=l+1$ gives $(l+1)r^l-(l+1)r^{l-1}$. Dividing by $l$ and $l+1$ and adding,
$$Lf_l=-v_l,\qquad f_l=\Big(\frac{r^l}{l}+\frac{r^{l+1}}{l+1}\Big)P_l.\tag2$$

**The surface identity.** Take $\psi_g,\psi_u$ real, normalised and positive at a. Multiply the equation for $\psi_u$ by $\psi_g$, that for $\psi_g$ by $\psi_u$, and subtract; the potential drops out:
$$\Delta E\,\psi_g\psi_u=-\tfrac12\nabla\cdot(\psi_g\nabla\psi_u-\psi_u\nabla\psi_g).$$
Integrate over the half-space $z<R/2$, whose outward normal on $M$ is $+\hat z$. On $M$, $\psi_u=0$, so $\Delta E\int_{a}\psi_g\psi_u=-\tfrac12\int_M\psi_g\partial_z\psi_u\,dS$, where $\int_a$ and $\int_b$ denote the two half-spaces. Define $\psi_{a,b}=(\psi_g\pm\psi_u)/\sqrt2$, which are mirror images. On $M$ also $\partial_z\psi_g=0$, so $\psi_a=\psi_g/\sqrt2$, $\partial_z\psi_a=\partial_z\psi_u/\sqrt2$ and $\psi_g\partial_z\psi_u=2\psi_a\partial_z\psi_a$. In the volume $\psi_g\psi_u=\tfrac12(\psi_a^2-\psi_b^2)$ and $\int_a\psi_b^2=\int_b\psi_a^2$, so $\int_a\psi_g\psi_u=\tfrac12(1-2\int_b\psi_a^2)$. This yields the Holstein–Herring formula, which is exact:
$$\Delta E=\frac{-2\int_M\psi_a\,\partial_z\psi_a\,dS}{1-2\int_b\psi_a^2}.\tag3$$
To see its scale, put $\psi_0$ for $\psi_a$ and $d=R/2$. Then $\partial_z\psi_0=-(d/r)\psi_0$ on $M$, and $dS=2\pi\rho\,d\rho=2\pi r\,dr$, so the numerator is $4d\int_d^\infty e^{-2r}dr=2d\,e^{-2d}=Re^{-R}$ exactly. A sphere of radius $r>d$ has the fraction $\tfrac12(1-d/r)$ of its area beyond $M$, so $\int_b\psi_0^2=2\int_d^\infty(r^2-rd)e^{-2r}dr=\tfrac12(1+d)e^{-R}$. The denominator differs from 1 only by an exponentially small amount, and the task is to find $\chi=\psi_a/\psi_0$ on $M$.

## First derivation: matrix elements and a transport equation

### The series

Write $\langle g\rangle=\int g\,\psi_0^2$. Then $\langle r^n\rangle=4\int r^{n+2}e^{-2r}dr=(n+2)!/2^{n+1}$, which is $3,\ \tfrac{15}2,\ \tfrac{45}2,\ \tfrac{315}4,\ 315$ for $n=2,\dots,6$. Angular means are $\overline{P_lP_{l'}}=\delta_{ll'}/(2l+1)$.

In first order $\langle v_l\rangle=0$ for all $l\ge1$. The unexpanded $\langle V\rangle$ is not zero. By the shell theorem $\langle1/|\mathbf r-\mathbf R|\rangle=Q/R+\int_R^\infty4re^{-2r}dr$, with enclosed charge $Q=1-(1+2R+2R^2)e^{-2R}$ and outer part $(1+2R)e^{-2R}$, so $\langle V\rangle=(1/R+2+2R-1-2R)e^{-2R}=(1+1/R)e^{-2R}$. The multipole form loses such terms because it fails at $r>R$.

With $E^{(1)}=0$, the equation $(H_0+\tfrac12)\psi^{(1)}=-V\psi_0$ is solved by (2): $\psi^{(1)}=\psi_0\sum_lf_l/R^{l+1}$, orthogonal to $\psi_0$. In $E^{(2)}=\langle\psi_0|V|\psi^{(1)}\rangle$ orthogonality of the $P_l$ removes $l\ne l'$, and with it the powers $R^{-5}$ and $R^{-7}$:
$$E^{(2)}=-\sum_l\frac{\alpha_l}{2R^{2l+2}},\qquad\alpha_l=\frac2{2l+1}\Big\langle\frac{r^{2l}}l+\frac{r^{2l+1}}{l+1}\Big\rangle .$$
So $\alpha_1=\tfrac23(3+\tfrac{15}4)=\tfrac92$ and $\alpha_2=\tfrac25(\tfrac{45}4+\tfrac{105}4)=15$, the dipole and quadrupole polarisabilities, which give $-9/(4R^4)$ and $-15/(2R^6)$.

For third order take $\psi^{(2)}$ orthogonal to $\psi_0$, obeying $(H_0+\tfrac12)\psi^{(2)}=-V\psi^{(1)}+E^{(2)}\psi_0$. Projecting the third-order equation on $\psi_0$ gives $E^{(3)}=\langle\psi_0|V|\psi^{(2)}\rangle$. Replace $V\psi_0$ by $-(H_0+\tfrac12)\psi^{(1)}$ and let the Hermitian operator act to the right:
$$E^{(3)}=\langle\psi^{(1)}|V|\psi^{(1)}\rangle-E^{(2)}\langle\psi^{(1)}|\psi_0\rangle=\langle\psi^{(1)}|V|\psi^{(1)}\rangle .$$
The term $\langle f_lv_{l'}f_{l''}\rangle$ carries $R^{-(l+l'+l''+3)}$. At $R^{-6}$ only $P_1^3$ occurs, which is odd and averages to zero. At $R^{-7}$ the set is $\{1,1,2\}$, with $\overline{P_1P_1P_2}=\tfrac12(\tfrac35-\tfrac13)=\tfrac2{15}$. With the quadrupole in the middle,
$$\langle f_1v_2f_1\rangle=-\tfrac2{15}\langle r^4+r^5+\tfrac14r^6\rangle=-\tfrac2{15}\big(\tfrac{45}2+\tfrac{315}4+\tfrac{315}4\big)=-24 .$$
With the dipole in the middle there are two equal orderings, and $r(r+\tfrac12r^2)(\tfrac12r^2+\tfrac13r^3)=\tfrac12r^4+\tfrac7{12}r^5+\tfrac16r^6$:
$$2\langle f_1v_1f_2\rangle=-\tfrac4{15}\big(\tfrac{45}4+\tfrac{735}{16}+\tfrac{105}2\big)=-\tfrac4{15}\cdot\tfrac{1755}{16}=-\tfrac{117}4 .$$
The sum is $-\tfrac{213}4$. This term is a nonlinear response, the coupling of the squared field to the field gradient. Each $V$ costs at least $R^{-2}$, so fourth order starts at $R^{-8}$ and the coefficients in (A) are complete.

### The factor $\chi$

With $\bar W=\tfrac12(W_g+W_u)$, the definitions give $(H+\tfrac12-\bar W)\psi_a=-\tfrac12\Delta E\,\psi_b$, or
$$\partial_r\chi+V\chi=\tfrac12\nabla^2\chi+\bar W\chi-\tfrac12\Delta E\,\psi_b/\psi_0 .$$
Assume that $\psi_a$ is localised on a, so that $\psi_b/\psi_0$ is at most of order one up to $M$, and that $\chi$ varies on the scale $R$. The last term is then exponentially small. With $x=r/R$, the left side is $O(R^{-1})$, the Laplacian $O(R^{-2})$ and $\bar W=O(R^{-4})$. The point is that $V\sim1/R$ acts over a path of length $R/2$, so its effect on $\ln\chi$ at $M$ stays finite as $R\to\infty$.

At leading order $\chi_0=e^S$ with $\partial_rS=-V$ along each ray. The starting value is $\chi(0)=1+O(R^{-4})$, because $\psi^{(1)}$ vanishes at the nucleus and is orthogonal to $\psi_0$. Near the axis $|s\hat r-\mathbf R|^2\simeq(R-s)^2+sR\theta^2$, whose inverse root is $1/(R-s)-sR\theta^2/[2(R-s)^3]$. Using $\int_0^xy(1-y)^{-3}dy=x^2/[2(1-x)^2]$,
$$S=-x-\ln(1-x)-\frac{x^2\theta^2}{4(1-x)^2}+O(\theta^4).\tag4$$
On the axis $\chi_0=e^{-x}/(1-x)$, so $\chi_0(\tfrac12)=2e^{-1/2}$ and $\chi_0^2=4/e$. The factor 2 comes from the attraction to b and $e^{-1/2}$ from the constant $1/R$. On $M$, $r\simeq d+\rho^2/R$, so $e^{-2r}\propto e^{-2\rho^2/R}$ confines the integral to $\rho^2\sim R$, where $\chi_0$ is constant up to relative $O(1/R)$. Multiplying $Re^{-R}$ by $4/e$ gives the leading term of (B).

Three effects can enter at relative order $1/R$.

First, put $\chi=\chi_0(1+a/R)$. The $R^{-2}$ terms give $da/dx=\tfrac12R^2(\nabla^2S+|\nabla S|^2)$ with $a(0)=0$. On the axis, with primes for $d/dx$, $S'=x/(1-x)$ and $S''=(1-x)^{-2}$; the radial term $2S'/x$ is $2/(1-x)$; and since $\theta^{-1}\partial_\theta\theta\,\partial_\theta\theta^2=4$, the angular term is $(4/x^2)\cdot(-x^2)/[4(1-x)^2]=-(1-x)^{-2}$, which cancels $S''$. With $S'^2=1-2/(1-x)+(1-x)^{-2}$,
$$\frac{da}{dx}=\tfrac12\Big[1+\frac1{(1-x)^2}\Big],\qquad a=\tfrac12\Big[x+\frac x{1-x}\Big],\qquad a(\tfrac12)=\tfrac34.\tag5$$
Hence $\chi^2$ gains the factor $1+3/(2R)$.

Second, across $M$ one has $x=\tfrac12+\rho^2/R^2$ and $\theta^2=4\rho^2/R^2$. In (4), $S'(\tfrac12)=1$ contributes $+\rho^2/R^2$, and the $\theta^2$ coefficient $-\tfrac14$ contributes $-\rho^2/R^2$. They cancel, leaving $\rho^4/R^4\sim R^{-2}$.

Third, $-\partial_z\psi_a=\psi_a(d/r-\partial_z\ln\chi)$ with $\partial_z\ln\chi=S'/R=1/R$ at this order. As $d/r=1-O(1/R)$, the bracket is $(d/r)(1-1/R)+O(R^{-2})$.

The product is $1+3/(2R)-1/R=1+1/(2R)$, which completes (B).

## Second derivation: one polynomial recursion in $1/R$

Order by powers of $1/R$ instead of powers of $V$: $\psi=\psi_0\sum_nF_n/R^n$, $W=\sum_nc_n/R^n$, $F_0=1$, $F_1=0$, $c_0=c_1=0$, and $F_n(0)=0$ for $n\ge1$ as normalisation. The coefficient of $R^{-n}$ in $(H+\tfrac12-W)\psi=0$ is
$$LF_n=\sum_{k=1}^nc_kF_{n-k}+\sum_{l=1}^{n-1}r^lP_l\,F_{n-l-1}.\tag6$$
By (1) each $P_l$ component is solved from the highest power of $r$ downwards. For $l\ge1$ the descent ends at $k=l$, where the second term of (1) vanishes. For $l=0$, a source $r^m$ is met by $r^{m+1}/(m+1)$ and leaves $\tfrac12(m+2)r^{m-1}$. The descent ends in $\mu_m/r$ with $\mu_m=\prod_{j=0}^m\tfrac12(j+2)=(m+2)!/2^{m+1}$. No polynomial absorbs $1/r$: the equation $Lf=1/r$ is solved by $\ln r-1/(2r)$, which is singular at the nucleus, and the solution regular there grows like $e^{2r}/r^2$. The remainder must therefore cancel. The unknown enters as $c_nr^0$ with $\mu_0=1$: $c_n$ is minus the $\mu$-weighted $l=0$ part of all other sources. The numbers $\mu_m$ equal $\langle r^m\rangle$, obtained here without an integral.

For $n=2,3$ the sources are $rP_1$ and $r^2P_2$, so $F_2=f_1$, $F_3=f_2$, $c_2=c_3=0$.

For $n=4$ the source is $c_4+r^3P_3+rP_1f_1$, and $P_1^2=\tfrac13+\tfrac23P_2$. The $l=0$ part $\tfrac13(r^2+\tfrac12r^3)$ gives $c_4=-\tfrac13(3+\tfrac{15}4)=-\tfrac94$. The $l=2$ part is $\tfrac23r^2+\tfrac13r^3$. From (1), $Lr^4\to4r^3-7r^2$, $Lr^3\to3r^2-3r$, $Lr^2\to2r$, so $a_4=\tfrac1{12}$, $3a_3=\tfrac23+\tfrac7{12}$, $2a_2=3a_3$:
$$F_4^{(l=2)}=\tfrac58r^2+\tfrac5{12}r^3+\tfrac1{12}r^4 .$$
$F_4$ has $l=0,2,3$ only.

For $n=5$ the sources are $r^4P_4$, $rP_1f_2$ and $r^2P_2f_1$. Since $P_1P_2=\tfrac25P_1+\tfrac35P_3$, there is no $l=0$ part and $c_5=0$. The $l=1$ part is $\tfrac25(\tfrac12r^3+\tfrac13r^4+r^3+\tfrac12r^4)=\tfrac35r^3+\tfrac13r^4$. With $Lr^5\to5r^4-14r^3$, $Lr^4\to4r^3-9r^2$, $Lr^3\to3r^2-5r$, $Lr^2\to2r-2$, $Lr\to1$: $a_5=\tfrac1{15}$, $4a_4=\tfrac35+\tfrac{14}{15}$, $3a_3=9a_4$, $2a_2=5a_3$, $a_1=2a_2$, so
$$F_5^{(l=1)}=\tfrac{23}4r+\tfrac{23}8r^2+\tfrac{23}{20}r^3+\tfrac{23}{60}r^4+\tfrac1{15}r^5 .$$

A product $r^lP_lF_m$ has an $l=0$ part only if $F_m$ contains $P_l$, and it is then $r^lF_m^{(l)}/(2l+1)$. For $n=6$ only $r^2P_2F_3$ qualifies ($c_4F_2$ is pure $l=1$), giving $c_6=-\tfrac15(\tfrac12\cdot\tfrac{45}2+\tfrac13\cdot\tfrac{315}4)=-\tfrac{15}2$. For $n=7$, $r^2P_2F_4$ and $rP_1F_5$ qualify ($c_4F_3$ is pure $l=2$):
$$\tfrac15\big(\tfrac{225}{16}+\tfrac{525}{16}+\tfrac{105}4\big)=\tfrac{117}8,\qquad\tfrac13\big(\tfrac{69}4+\tfrac{345}{16}+\tfrac{207}8+\tfrac{483}{16}+21\big)=\tfrac{309}8,$$
and $c_7=-\tfrac{426}8=-\tfrac{213}4$.

### Why both levels follow the series

Let $\Phi=j(r)\psi_0\sum_{n\le N}F_n/R^n$, with $j$ smooth, equal to 1 for $r<R/4$ and 0 for $r>R/3$, and $E_N=-\tfrac12+\sum_{n\le N}c_n/R^n$. By (6), $(H-E_N)\Phi$ consists of polynomials times $\psi_0$ with powers $R^{-N-1}$ or higher, the multipole remainder, bounded through $|P_l|\le1$ by $r^N/[R^{N+1}(1-r/R)]$, and derivatives of $j$, which live where $\psi_0\sim e^{-R/4}$. Its norm is $O(R^{-N-1})$. $H$ commutes with the reflection, and $\Phi$ and its mirror image do not overlap, so their sum and difference have residuals of the same order. The spectral theorem, $\|(H-E)\Phi\|\ge\mathrm{dist}(E,\text{spectrum})\|\Phi\|$, applied in each symmetry class puts a spectral point within $O(R^{-N-1})$ of $E_N$.

These points are the lowest levels. Take smooth functions with $j_a^2+j_b^2+j_c^2=1$ and gradients $O(1/R)$, where $j_a$ and $j_b$ are supported within $R/3$ of their protons and $j_c$ vanishes within $R/4$ of both. The product rule gives $H=\sum j H j-\tfrac12\sum|\nabla j|^2$. On the support of $j_a$, $V=O(1/R)$ and $H_0\ge-\tfrac18-\tfrac38|\psi_0\rangle\langle\psi_0|$; likewise for b; on that of $j_c$, $H\ge-O(1/R)$. Thus $H\ge-\tfrac18-O(1/R)$ apart from an operator of rank two, and by min–max at most two eigenvalues lie lower. This proves (A) to every order for both levels.

### The factor $\chi$ from the same polynomials

Apart from $F_1=0$, $F_n$ has degree $n$: by induction $r^lP_lF_{n-l-1}$ has degree $n-1$, and inverting $L$ raises the degree by one. At $r=xR$, the degree-$n$ part of $F_n/R^n$ is of order $R^0$, the degree-$(n-1)$ part of order $R^{-1}$. In the top degree only $\partial_r$ acts, since the Laplacian lowers the degree by two and $c_kF_{n-k}$ has degree at most $n-4$. On the axis $P_l=1$; calling the top part $t_nr^n$,
$$n\,t_n=\sum_{j=0}^{n-2}t_j,\qquad t_0=1,\ t_1=0 .$$
Subtracting the relation for $n-1$ gives $nt_n-(n-1)t_{n-1}=t_{n-2}$, that is $n(t_n-t_{n-1})=-(t_{n-1}-t_{n-2})$. Starting from $t_1-t_0=-1$, $t_n-t_{n-1}=(-1)^n/n!$, so $(1-x)\sum t_nx^n=e^{-x}$. The values $t_2=\tfrac12$ and $t_3=\tfrac13$ are the top coefficients of $f_1$ and $f_2$. As $t_n\to1/e$, the sum converges for $x<1$, and the midpoint lies inside: $\chi_0(\tfrac12)^2=4/e$. Off the axis the top parts are functions of $\mathbf r/R$, nearly constant over $\rho^2\sim R$, so (3) gives $(4/e)Re^{-R}$. Summing the degree $n-2$ terms of (6) on the axis with weight $x^{n-2}$ returns the equation that led to (5); in exact arithmetic up to $n=32$ the degree-$(n-1)$ coefficients equal those of $\chi_0a$.

## What each derivation assumes

For the series both use the multipole expansion and so miss terms like $(1+1/R)e^{-2R}$. Both get the gap only through (3), which needs the reflection symmetry of two equal charges. For unequal charges the two 1s levels are not degenerate, there is no even–odd pair, and neither (3) nor (B) applies.

The first derivation assumes that formal perturbation theory about one atom describes levels whose true states are spread over both protons; it cannot justify this from within. In return $c_7$ needs first-order functions only, and each coefficient has a physical name. Its $\chi$ rests on assumed localisation and slow variation, and it uses the unexpanded $V$.

The second assumes only polynomial solutions regular at the nucleus. It needs higher-order functions for the same $c_7$, but it runs to any order, which makes the proof of (A) possible. It shows that $4/e$ collects contributions from every order $n$ except $n=1$, where $t_1=0$. Its assumption for (B) is that the series may be regrouped by degree and that the regrouped sum represents $\psi_a$ on $M$; the residual estimate controls norms to powers of $1/R$ and says nothing about an $e^{-R/2}$ tail. So (A) is proved here, while (B) is derived asymptotically by both routes and supported numerically: a fit to exact gaps from the separated spheroidal equations, for $R=40$ to $115$ in atomic units, gives $1.4715177647$ for $4/e$ and $0.50000000$ for the relative $1/R$ coefficient. The same fit of the mean gives $-2.2500000$, $-7.5000$, $-53.25$. The numerical check printed after this text holds the details.

Divergence of the series is observed and not proved: $c_{n+1}/c_n=8.546,\ 12.502,\ 16.491$ at $n=15,\ 23,\ 31$, close to $(n+2)/2$. If this growth persists, the terms shrink until $(n+2)/2\approx R$ and then grow.

## Worked example: H$_2^+$

With 1 hartree $=27.211386$ eV and 1 bohr $=0.529177$ Å, the results read $c_4=-4.80107$ eV Å$^4$, $c_6=-4.48145$ eV Å$^6$, $c_7=-16.83752$ eV Å$^7$, and $\Delta E\simeq75.6685\ \text{eV Å}^{-1}\,R\,e^{-R/0.529177\,\text{Å}}$. "Exact" means the clamped, nonrelativistic model solved numerically.

At 6 Å, $R=11.33836$ in atomic units and $e^{-R}=1.19073\times10^{-5}$. The three terms add to $-(3.70453+0.09605+0.06015)\times10^{-3}=-3.86073\times10^{-3}$ eV, 0.7% smaller in magnitude than the exact mean $-3.88634\times10^{-3}$ eV; the next term is $-1.207\times10^{-5}$ eV. The leading gap is $75.6685\times6\times1.19073\times10^{-5}=5.40606\times10^{-3}$ eV, 1.7% below the exact $5.49787\times10^{-3}$ eV. The levels follow as $(-3.8607\mp2.7030)\times10^{-3}$ eV, that is $-6.564\times10^{-3}$ and $-1.158\times10^{-3}$ eV, within 1.1% and 1.8% of the exact ones.

Identity (3) with exact wave functions gives $5.497030\times10^{-3}/(1-2\times7.666\times10^{-5})=5.497873\times10^{-3}$ eV, equal to the gap. The exact midpoint factor is $\chi=1.3045$, against $1.2131$ at leading order and $1.2933$ with (5).

Two features are not what the formulas suggest at first. The $1/(2R)$ correction worsens the gap here: $5.64445\times10^{-3}$ eV is 2.7% above the exact value. The fitted $1/R^2$ coefficient, $-3.125$, a numerical value not derived above, accounts for most of this: $1+0.0441-0.0243=1.0198$ against the exact ratio $1.0170$.

The second concerns the mean. The smallest term is at $n=21$, near $2R-2=20.7$, with size $1.47\times10^{-7}$ eV, yet the sum to that term, $-3.89070\times10^{-3}$ eV, lies $4.4\times10^{-6}$ eV below the exact mean. That is 30 times the smallest term, though only $8\times10^{-4}$ of the gap, so the smallest term is not an error estimate at this distance. First-order penetration, $4.2\times10^{-9}$ eV, is too small to explain it. As a conjecture, the mean carries a positive term of order $e^{-2R}$ times a power of $R$; the scale $\Delta E^2/(1\text{ hartree})=1.1\times10^{-6}$ eV is comparable.

| $R$ (Å) | three terms (eV) | mean (eV) | leading gap (eV) | gap (eV) |
|---|---|---|---|---|
| 4 | $-2.088\times10^{-2}$ | $-1.971\times10^{-2}$ | $1.578\times10^{-1}$ | $1.578\times10^{-1}$ |
| 6 | $-3.861\times10^{-3}$ | $-3.886\times10^{-3}$ | $5.406\times10^{-3}$ | $5.498\times10^{-3}$ |
| 8 | $-1.197\times10^{-3}$ | $-1.199\times10^{-3}$ | $1.646\times10^{-4}$ | $1.676\times10^{-4}$ |
| 10 | $-4.863\times10^{-4}$ | $-4.866\times10^{-4}$ | $4.698\times10^{-6}$ | $4.779\times10^{-6}$ |

The agreement of the leading and exact gaps at 4 Å is accidental: the relative corrections $+0.066$ from $1/(2R)$ and $-0.055$ from the fitted $1/R^2$ term, together with higher terms, nearly cancel there, while at 6, 8 and 10 Å the leading gap is 1.7%, 1.8% and 1.7% below the exact one. At 4 Å the mean lies above the three-term sum although $c_8$, $c_9$ and $c_{10}$ are negative, the same sign of discrepancy as in the conjecture. Half the gap is four times the magnitude of the mean at 4 Å, 7% of it at 8 Å and 0.5% at 10 Å.

In $W_u=\bar W+\tfrac12\Delta E$ the power-law attraction wins at large $R$ and the exponential repulsion at smaller $R$, so the ungerade curve has a well that neither part has alone in this range. Minimising the three terms plus half of (B), with its $1/(2R)$ correction, gives 6.675 Å and $-1.62\times10^{-3}$ eV; the exact curve has its minimum at 6.639 Å and $-1.65\times10^{-3}$ eV, differences of 0.5% and 1.8% relative to the exact values.

## Computed results

```
hartree = 27.211386 eV, bohr = 0.529177 angstrom
alpha1 = 4.500000 a.u. = 0.66683 angstrom^3
alpha2 = 15.000000 a.u. = 0.62244 angstrom^5
third order R^-7: <f1 V2 f1> = -24.000000, 2<f1 V1 f2> = -29.250000 a.u.
c4 = -9/4 a.u. = -4.80107 eV angstrom^4
c6 = -15/2 a.u. = -4.48145 eV angstrom^6
c7 = -213/4 a.u. = -16.83752 eV angstrom^7
c8, c9, c10 (a.u.) = -7755/64 -1773/2 -84759/16
c(n+1)/c(n) (bohr): n=15: 8.546, n=23: 12.502, n=31: 16.491
fit to exact mean, R = 40..115 bohr, 16 points (a.u.):
  max|c1,c2,c3,c5| = 7e-09, c4 = -2.2500000, c6 = -7.5000, c7 = -53.25
fit dE/(R e^-R): limit 1.4715177647, 4/e = 1.4715177647
  relative 1/R coefficient 0.50000000, 1/R^2 coefficient -3.12500 (a.u.)
dE leading = 75.6685 eV/angstrom * R * exp(-R/0.529177 angstrom)
chi0(1/2) = 1.213061; a(1/2) extrapolated from exact states = 0.752
Gaussian basis, 4 angstrom: W_g = -0.09856, W_u = 0.05918, next level 8.95 eV
example R = 6 angstrom = 11.33836 bohr, exp(-R) = 1.19073e-05
  c4/R^4 = -3.70453e-03 eV
  c6/R^6 = -9.60531e-05 eV
  c7/R^7 = -6.01478e-05 eV
  c8/R^8 = -1.20712e-05 eV
  three-term sum = -3.86073e-03 eV
  smallest term n = 21, size 1.47e-07 eV, sum to it -3.89070e-03 eV
  exact W_g = -6.63528e-03 eV, W_u = -1.13741e-03 eV, mean = -3.88634e-03 eV
  first-order penetration = 4.198e-09 eV
  surface integral with bare 1s = 3.67380e-03 eV
  dE leading = 5.40606e-03 eV, with 1/(2R) = 5.64445e-03 eV
  dE exact = 5.497873e-03 eV, exact/leading = 1.01698
  surface numerator = 5.497030e-03 eV, weight on b side = 7.6660e-05
  numerator/(1 - 2 weight) = 5.497873e-03 eV
  chi midpoint exact = 1.30452, chi0(1+3/(4R)) = 1.29330
R(angstrom)  three-term  exact mean  dE leading  dE exact (eV)
   4  -2.0876e-02  -1.9705e-02  1.5783e-01  1.5776e-01
   6  -3.8607e-03  -3.8863e-03  5.4061e-03  5.4979e-03
   8  -1.1973e-03  -1.1994e-03  1.6460e-04  1.6762e-04
  10  -4.8627e-04  -4.8659e-04  4.6983e-06  4.7791e-06
u well, asymptotic formulas: R = 6.675 angstrom, W = -1.6245e-03 eV
u well, exact: R = 6.639 angstrom, W = -1.6542e-03 eV
```
